**Spin-orbit parameter from one-electron and one-hole doublets**

For a shell of orbital quantum number $l$ with one electron or one hole, the program tests $\zeta=2|\Delta|/(2l+1)$, where $\zeta$ is the one-electron spin-orbit parameter and $\Delta$ is the energy of $J=l+1/2$ less that of $J=l-1/2$. It builds the many-electron spin-orbit matrix from Slater determinants, diagonalizes it, and identifies $J$ from the matrix of $\mathbf J^2$. The assertions cover the size and sign of the interval, the degeneracies, the weighted mean energy, the vanishing of the operator in a full shell, and the identity $H=\pm\zeta\,\mathbf L\cdot\mathbf S$, with plus for an electron and minus for a hole. They also confirm that two independent rotationally invariant operators exist in each configuration. For a model charge cloud, the slope of the potential energy is compared with the enclosed charge. The output gives $\zeta$ = 10.20 cm$^{-1}$ for B, 269.33 cm$^{-1}$ for F, 643.71 cm$^{-1}$ for Ce$^{3+}$ and 2918.29 cm$^{-1}$ for Yb$^{3+}$. The constant $\lambda$ in $H=\lambda\,\mathbf L\cdot\mathbf S$ is negative for F and Yb$^{3+}$, whose ground levels have the higher $J$.

## Verification by program

```python
"""
Result under test: for a shell l with one electron or one hole, the
spin-orbit operator H = sum_i zeta l_i.s_i gives a doublet J = l +- 1/2 with
    E(l+1/2) - E(l-1/2) = +(2l+1) zeta/2   (one electron)
                        = -(2l+1) zeta/2   (one hole),
so zeta = 2 |splitting| / (2l+1) > 0 in both cases, while the constant
lambda in H = lambda L.S is +zeta (electron) or -zeta (hole).
Symbols: l orbital quantum number, zeta one-electron spin-orbit parameter,
L, S, J total angular momenta of the shell, hbar = 1, energies in cm^-1.
The many-electron matrices are built from Slater determinants.
"""
from itertools import combinations
import numpy as np
from scipy.integrate import quad
from scipy.constants import h, c, e


def angular_momentum(j):
    """Matrices of the x, y, z components for quantum number j."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2, (raising - lowering) / 2j, np.diag(m)]


def many_electron(one_body, n_electrons):
    """Matrix of a one-body operator between all Slater determinants."""
    n_orb = len(one_body)
    dets = list(combinations(range(n_orb), n_electrons))
    index = {d: k for k, d in enumerate(dets)}
    matrix = np.zeros((len(dets), len(dets)), complex)
    for col, det in enumerate(dets):
        for pos, j in enumerate(det):
            rest = det[:pos] + det[pos + 1:]
            for i in range(n_orb):
                if i in rest:
                    continue
                new_pos = sum(k < i for k in rest)
                new = tuple(sorted(rest + (i,)))
                sign = (-1) ** (pos + new_pos)
                matrix[index[new], col] += sign * one_body[i, j]
    return matrix


def shell(l, n_electrons):
    """Spin-orbit matrix for zeta = 1, L.S, and the components of J."""
    lo = [np.kron(a, np.eye(2)) for a in angular_momentum(l)]
    sp = [np.kron(np.eye(2 * l + 1), a) for a in angular_momentum(0.5)]
    h_so = many_electron(sum(a @ b for a, b in zip(lo, sp)), n_electrons)
    L = [many_electron(a, n_electrons) for a in lo]
    S = [many_electron(a, n_electrons) for a in sp]
    LS = sum(a @ b for a, b in zip(L, S))
    return h_so, LS, [a + b for a, b in zip(L, S)]


def levels(h_so, J):
    """Dictionary 2J -> energy, with the degeneracy 2J+1 verified."""
    energy, vec = np.linalg.eigh(h_so)
    J2 = sum(a @ a for a in J)
    j2 = np.real(np.diag(vec.conj().T @ J2 @ vec))
    twice_j = np.sqrt(1 + 4 * j2) - 1
    assert np.allclose(twice_j, np.round(twice_j), atol=1e-8)
    twice_j = np.round(twice_j).astype(int)
    result = {}
    for tj in sorted(set(twice_j)):
        group = energy[twice_j == tj]
        assert len(group) == tj + 1 and np.ptp(group) < 1e-9
        result[int(tj)] = group.mean()
    return result


# Positive zeta: slope of the potential energy equals enclosed charge / r^2.
# Model in atomic units: nucleus of charge 5 and 4 electrons in a cloud.
Z, n_cloud, decay = 5.0, 4.0, 3.0


def radial_density(r):
    return n_cloud * decay**3 / 2 * r**2 * np.exp(-decay * r)


def potential(r):
    inner = quad(radial_density, 0, r, epsabs=1e-12)[0]
    outer = quad(lambda x: radial_density(x) / x, r, np.inf, epsabs=1e-12)[0]
    return (-Z + inner) / r + outer


for r in (0.3, 0.7, 1.5, 3.0):
    step = 1e-3
    slope = (potential(r + step) - potential(r - step)) / (2 * step)
    enclosed = Z - quad(radial_density, 0, r, epsabs=1e-12)[0]
    # tolerance covers the second-order finite-difference error
    assert slope > 0 and abs(slope * r**2 / enclosed - 1) < 1e-4

# A full shell has no spin-orbit energy.
for l in (1, 3):
    assert np.allclose(shell(l, 4 * l + 2)[0], 0, atol=1e-12)

# name, l, electrons in shell, given splitting, half unit of its last digit
systems = [("B 2p1", 1, 1, 15.3, 0.05), ("F 2p5", 1, 5, 404.0, 0.5),
           ("Ce3+ 4f1", 3, 1, 2253.0, 0.5), ("Yb3+ 4f13", 3, 13, 10214.0, 0.5)]
to_meV = 100 * h * c / e * 1000
print(f"1 cm^-1 = {to_meV:.6f} meV")

for name, l, n_el, splitting, half_digit in systems:
    h_so, LS, J = shell(l, n_el)
    unit_levels = levels(h_so, J)
    high, low = 2 * l + 1, 2 * l - 1
    assert set(unit_levels) == {high, low}

    # zeta from the diagonalized gap, against the derived formula
    factor = abs(unit_levels[high] - unit_levels[low])
    zeta = splitting / factor
    assert abs(zeta - 2 * splitting / (2 * l + 1)) < 1e-8 * zeta

    # sign of the interval, level energies, barycentre, term constant
    sign = 1 if n_el == 1 else -1
    assert np.isclose(unit_levels[high], sign * l / 2)
    assert np.isclose(unit_levels[low], -sign * (l + 1) / 2)
    assert abs(sum((t + 1) * x for t, x in unit_levels.items())) < 1e-9
    assert np.allclose(h_so, sign * LS, atol=1e-10)
    lam = zeta * np.real(np.trace(h_so @ LS) / np.trace(LS @ LS))
    ground = min(unit_levels, key=unit_levels.get)
    assert ground == (low if n_el == 1 else high)

    # number of independent operators that commute with all of J
    dim = len(h_so)
    one = np.eye(dim)
    commutators = np.vstack([np.kron(one, a) - np.kron(a.T, one) for a in J])
    n_scalar = dim**2 - np.linalg.matrix_rank(commutators, tol=1e-8)
    assert n_scalar == 2

    signed = zeta * (unit_levels[high] - unit_levels[low])
    print(f"{name}: given splitting = {splitting:.1f} cm^-1")
    print(f"  splitting/zeta from diagonalization = {factor:.4f}")
    print(f"  zeta = {zeta:.2f} cm^-1 = {zeta * to_meV:.3f} meV")
    print(f"  rounding uncertainty of zeta = {half_digit / factor:.2f} cm^-1")
    print(f"  lambda = {lam:.2f} cm^-1")
    print(f"  ground level J = {ground}/2")
    print(f"  E(J={high}/2) - E(J={low}/2) = {signed:.1f} cm^-1")
    print(f"  E(J={high}/2) from barycentre = "
          f"{zeta * unit_levels[high]:.2f} cm^-1")
    print(f"  E(J={low}/2) from barycentre = "
          f"{zeta * unit_levels[low]:.2f} cm^-1")
    print(f"  independent scalar operators = {n_scalar}")

print("PASS")
```

Running it gives:

```
1 cm^-1 = 0.123984 meV
B 2p1: given splitting = 15.3 cm^-1
  splitting/zeta from diagonalization = 1.5000
  zeta = 10.20 cm^-1 = 1.265 meV
  rounding uncertainty of zeta = 0.03 cm^-1
  lambda = 10.20 cm^-1
  ground level J = 1/2
  E(J=3/2) - E(J=1/2) = 15.3 cm^-1
  E(J=3/2) from barycentre = 5.10 cm^-1
  E(J=1/2) from barycentre = -10.20 cm^-1
  independent scalar operators = 2
F 2p5: given splitting = 404.0 cm^-1
  splitting/zeta from diagonalization = 1.5000
  zeta = 269.33 cm^-1 = 33.393 meV
  rounding uncertainty of zeta = 0.33 cm^-1
  lambda = -269.33 cm^-1
  ground level J = 3/2
  E(J=3/2) - E(J=1/2) = -404.0 cm^-1
  E(J=3/2) from barycentre = -134.67 cm^-1
  E(J=1/2) from barycentre = 269.33 cm^-1
  independent scalar operators = 2
Ce3+ 4f1: given splitting = 2253.0 cm^-1
  splitting/zeta from diagonalization = 3.5000
  zeta = 643.71 cm^-1 = 79.810 meV
  rounding uncertainty of zeta = 0.14 cm^-1
  lambda = 643.71 cm^-1
  ground level J = 5/2
  E(J=7/2) - E(J=5/2) = 2253.0 cm^-1
  E(J=7/2) from barycentre = 965.57 cm^-1
  E(J=5/2) from barycentre = -1287.43 cm^-1
  independent scalar operators = 2
Yb3+ 4f13: given splitting = 10214.0 cm^-1
  splitting/zeta from diagonalization = 3.5000
  zeta = 2918.29 cm^-1 = 361.821 meV
  rounding uncertainty of zeta = 0.14 cm^-1
  lambda = -2918.29 cm^-1
  ground level J = 7/2
  E(J=7/2) - E(J=5/2) = -10214.0 cm^-1
  E(J=7/2) from barycentre = -4377.43 cm^-1
  E(J=5/2) from barycentre = 5836.57 cm^-1
  independent scalar operators = 2
PASS
```
